# Surface stress of a hafnia nanosphere from its lattice contraction: verification in Python

```python
# Result under test: a free elastic sphere of radius R with isotropic surface
# stress f has the uniform linear strain e = -2 f / (3 K R), so that
# f = -(3/2) K R e.  K: bulk modulus, G: shear modulus, P: inner pressure.
# Units: nm, GPa, N/m (1 GPa nm = 1 N/m), forces in nN.
import numpy as np
from scipy.constants import atm
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

diameter = 6.0
R = diameter / 2
K = 200.0
e = -0.001

volume_strain = 3 * e
P = -K * volume_strain
f = P * R / 2


def sphere_strain(radius, bulk, shear, tension, n_elem):
    """Minimise elastic energy + tension * area change over free radial u(r).
    Returns u/r at all nodes except the centre."""
    r = np.linspace(0.0, radius, n_elem + 1)
    stiff = np.zeros((n_elem + 1, n_elem + 1))
    points, weights = np.polynomial.legendre.leggauss(4)
    for i in range(n_elem):
        h = r[i + 1] - r[i]
        for x, w in zip(points, weights):
            s = r[i] + h * (x + 1) / 2
            radial = np.array([-1.0, 1.0]) / h
            hoop = np.array([r[i + 1] - s, s - r[i]]) / (h * s)
            trace = radial + 2 * hoop
            diff = radial - hoop
            density = (bulk * np.outer(trace, trace)
                       + 4 * shear / 3 * np.outer(diff, diff))
            stiff[i:i + 2, i:i + 2] += density * 4 * np.pi * s**2 * w * h / 2
    load = np.zeros(n_elem + 1)
    load[-1] = -tension * 8 * np.pi * radius
    u = np.linalg.solve(stiff[1:, 1:], load[1:])
    return u / r[1:]


# Uniform strain, independent of shear modulus and mesh
fe_soft = sphere_strain(R, K, 60.0, f, 40)
fe_hard = sphere_strain(R, K, 120.0, f, 40)
fe_fine = sphere_strain(R, K, 60.0, f, 80)
for result in (fe_soft, fe_hard, fe_fine):
    assert np.allclose(result, e, rtol=1e-8, atol=0)
mesh_shift = abs(fe_fine[-1] - fe_soft[-1])

# Size law: twice the diameter, and removal of a constant strain offset
fe_large = sphere_strain(2 * R, K, 60.0, f, 40)[-1]
assert np.isclose(fe_large, e / 2, rtol=1e-8)
offset = -0.0002
small_meas, large_meas = fe_soft[-1] + offset, fe_large + offset
f_two_sizes = -1.5 * K * (small_meas - large_meas) / (1 / R - 1 / (2 * R))
f_with_offset = -1.5 * K * R * small_meas
assert np.isclose(f_two_sizes, f, rtol=1e-7)
assert abs(f_with_offset - f) > 0.1

# Force balance: pressure integrated over a hemisphere against the rim pull
push = quad(lambda t: P * np.cos(t) * 2 * np.pi * R**2 * np.sin(t),
            0, np.pi / 2)[0]
rim = 2 * np.pi * R * f
assert np.isclose(push, rim, rtol=1e-10)

# Orthorhombic model crystal, scaled to the same hydrostatic bulk modulus
C = np.array([[400.0, 140.0, 120.0],
              [140.0, 380.0, 130.0],
              [120.0, 130.0, 300.0]])
C *= K * np.linalg.inv(C).sum()
assert np.all(np.linalg.eigvalsh(C) > 0)
axis_formula = -P * np.linalg.inv(C).sum(axis=1)
z, wz = np.polynomial.legendre.leggauss(24)
phi = 2 * np.pi * np.arange(48) / 48
Z, PHI = np.meshgrid(z, phi, indexing="ij")
W = np.repeat(wz[:, None], 48, axis=1) * 2 * np.pi / 48
X, Y = np.sqrt(1 - Z**2) * np.cos(PHI), np.sqrt(1 - Z**2) * np.sin(PHI)


def ellipsoid_area(strain):
    a, b, c = R * (1 + np.asarray(strain))
    return np.sum(W * np.sqrt((b*c*X)**2 + (a*c*Y)**2 + (a*b*Z)**2))


step = 1e-4
area_slope = np.array([(ellipsoid_area(step * v) - ellipsoid_area(-step * v))
                       / (2 * step) for v in np.eye(3)])
volume = 4 * np.pi * R**3 / 3
axis_strain = np.linalg.solve(C * volume, -f * area_slope)
assert np.allclose(axis_strain, axis_formula, rtol=1e-6, atol=0)
assert np.isclose(-0.5 * K * R * axis_strain.sum(), f, rtol=1e-6)
f_axis = -1.5 * K * R * axis_strain
assert np.ptp(f_axis) > 0.05

# Finite strain and stiffening: Murnaghan solid, R is the contracted radius
K_prime = 5.0
J = (1 + e)**3
P_nl = K / K_prime * (J**(-K_prime) - 1)
f_nl = P_nl * R / 2
R0 = R / (1 + e)


def total_energy(strain):
    j = (1 + strain)**3
    bulk_part = K * 4 * np.pi * R0**3 / 3 * (
        j**(1 - K_prime) / (K_prime * (K_prime - 1)) + j / K_prime)
    return bulk_part + f_nl * 4 * np.pi * (R0 * (1 + strain))**2


best = minimize_scalar(total_energy, bounds=(-0.005, 0.0), method="bounded",
                       options={"xatol": 1e-10})
# tolerance: an energy minimum fixes its position only to root of rounding
assert np.isclose(best.x, e, rtol=1e-3)

# Other neglected effects, with rough or assumed parameters
surface_modulus = 10.0
f_unstrained = f - surface_modulus * 2 * e
alpha, dT = 6e-6, 50.0
f_thermal = 1.5 * K * R * alpha * dT
strain_error = 1e-4
f_strain_error = 1.5 * K * R * strain_error
d_error = 0.5
f_d_error = f * d_error / diameter
K_error = 20.0
f_K_error = f * K_error / K
shell = 0.3
shell_share = 1 - (1 - shell / R)**3

print(f"Diameter: {diameter:.1f} nm; radius: {R:.1f} nm")
print(f"Bulk modulus (rough): {K:.0f} GPa")
print(f"Linear strain: {100*e:.2f} %")
print(f"Volume strain, first order: {100*volume_strain:.2f} %")
print(f"Volume strain, full cube: {100*(J-1):.4f} %")
print(f"Inner pressure: {P:.3f} GPa")
print(f"Surface stress: {f:.3f} N/m")
print(f"Rim pull: {rim:.2f} nN; hemisphere push: {push:.2f} nN")
print(f"Slip, linear strain used as volume strain: {-K*e*R/2:.2f} N/m")
print(f"Slip, diameter used as radius: {P*diameter/2:.2f} N/m")
print(f"Finite elements, strain for G = 60 GPa: {100*fe_soft[-1]:.5f} %")
print(f"Finite elements, strain for G = 120 GPa: {100*fe_hard[-1]:.5f} %")
print(f"Strain shift, 40 to 80 elements: {100*mesh_shift:.1e} %")
print(f"Strain at {2*diameter:.0f} nm diameter: {100*fe_large:.4f} %")
print(f"Assumed constant strain offset: {100*offset:.2f} %")
print(f"Measured strains with offset, 6 and 12 nm: "
      f"{100*small_meas:.3f}, {100*large_meas:.3f} %")
print(f"f from 6 nm alone with offset: {f_with_offset:.3f} N/m")
print(f"f from the two sizes: {f_two_sizes:.3f} N/m")
print("Model stiffness C11, C22, C33: "
      + ", ".join(f"{v:.1f}" for v in np.diag(C)) + " GPa")
print("Model stiffness C12, C13, C23: "
      + ", ".join(f"{v:.1f}" for v in (C[0, 1], C[0, 2], C[1, 2])) + " GPa")
print("Axial strains a, b, c: "
      + ", ".join(f"{100*v:.4f}" for v in axis_strain) + " %")
print("f from one axis a, b, c: "
      + ", ".join(f"{v:.3f}" for v in f_axis) + " N/m")
print(f"Assumed pressure derivative of K: {K_prime:.0f} (no unit)")
print(f"Nonlinear pressure: {P_nl:.4f} GPa; nonlinear f: {f_nl:.4f} N/m")
print(f"Strain at nonlinear energy minimum: {100*best.x:.4f} %")
print(f"Assumed surface modulus: {surface_modulus:.0f} N/m")
print(f"f of the unstrained surface: {f_unstrained:.3f} N/m")
print(f"Rough thermal expansion: {alpha:.0e} 1/K; mismatch: {dT:.0f} K")
print(f"Thermal strain: {100*alpha*dT:.3f} %; error of f: {f_thermal:.3f} N/m")
print(f"Strain error {100*strain_error:.2f} %: "
      f"error of f {f_strain_error:.3f} N/m")
print(f"Diameter error {d_error:.1f} nm: error of f {f_d_error:.3f} N/m")
print(f"Bulk modulus error {K_error:.0f} GPa: error of f {f_K_error:.3f} N/m")
print(f"Outside pressure / inner pressure: {atm/(P*1e9):.1e} (no unit)")
print(f"Volume share of outer {shell:.1f} nm shell: {100*shell_share:.1f} %")
print("OK")
```

It prints:

```
Diameter: 6.0 nm; radius: 3.0 nm
Bulk modulus (rough): 200 GPa
Linear strain: -0.10 %
Volume strain, first order: -0.30 %
Volume strain, full cube: -0.2997 %
Inner pressure: 0.600 GPa
Surface stress: 0.900 N/m
Rim pull: 16.96 nN; hemisphere push: 16.96 nN
Slip, linear strain used as volume strain: 0.30 N/m
Slip, diameter used as radius: 1.80 N/m
Finite elements, strain for G = 60 GPa: -0.10000 %
Finite elements, strain for G = 120 GPa: -0.10000 %
Strain shift, 40 to 80 elements: 2.6e-16 %
Strain at 12 nm diameter: -0.0500 %
Assumed constant strain offset: -0.02 %
Measured strains with offset, 6 and 12 nm: -0.120, -0.070 %
f from 6 nm alone with offset: 1.080 N/m
f from the two sizes: 0.900 N/m
Model stiffness C11, C22, C33: 394.5, 374.8, 295.9 GPa
Model stiffness C12, C13, C23: 138.1, 118.4, 128.2 GPa
Axial strains a, b, c: -0.0827, -0.0840, -0.1333 %
f from one axis a, b, c: 0.744, 0.756, 1.200 N/m
Assumed pressure derivative of K: 5 (no unit)
Nonlinear pressure: 0.6048 GPa; nonlinear f: 0.9072 N/m
Strain at nonlinear energy minimum: -0.1000 %
Assumed surface modulus: 10 N/m
f of the unstrained surface: 0.920 N/m
Rough thermal expansion: 6e-06 1/K; mismatch: 50 K
Thermal strain: 0.030 %; error of f: 0.270 N/m
Strain error 0.01 %: error of f 0.090 N/m
Diameter error 0.5 nm: error of f 0.075 N/m
Bulk modulus error 20 GPa: error of f 0.090 N/m
Outside pressure / inner pressure: 1.7e-04 (no unit)
Volume share of outer 0.3 nm shell: 27.1 %
OK
```
